# Mid-plane interaction and screening length of a thin dielectric slab: verification in Python

```python
"""Mid-plane interaction of a dielectric slab in vacuum and its screening length.

Result under test: W(q) = e^2 / (2 eps0 q E(q)),
    E(q) = (1 + eps t)/(1 + t/eps),  t = tanh(q d/2),
    E(q) = 1 + r0 q + O(q^2),        r0 = d (eps - 1/eps)/2.
eps: dielectric constant, d: thickness, q: in-plane wavenumber.
The code uses the inverse screening g(q) = 1/E(q) = 2 eps0 q W / e^2.
par, perp: in-plane and out-of-plane dielectric constants.
Lengths in nm, energies in eV.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.linalg import solve_banded, eigh, eigh_tridiagonal
from scipy.special import struve, y0

coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
coulomb_2d = 2 * np.pi * coulomb                             # e^2/(2 eps0), eV nm
hbar2_over_m0 = const.hbar**2 / (const.m_e * const.e) * 1e18  # eV nm^2

# Round model parameters, regime of a monolayer dichalcogenide (rough)
d, eps, mass = 0.6, 14.0, 0.25
eps_perp = 6.0
eps_substrate = 3.9
temperature, doping_cm2 = 300.0, 1e11
carrier_mass, carrier_degeneracy = 0.5, 2
gap = 2.5
r0 = d * (eps - 1 / eps) / 2
r_sheet = d * (eps - 1) / 2
r_spread = d * (eps / 2 - 1 / (6 * eps))


def g_slab(q, par=eps, perp=eps):
    """Mid-plane inverse screening of the slab in vacuum."""
    kappa = np.sqrt(par * perp)
    t = np.tanh(q * np.sqrt(par / perp) * d / 2)
    return (1 + t / kappa) / (1 + kappa * t)


def g_substrate(q, below=eps_substrate):
    """Isotropic slab, vacuum above and another dielectric below."""
    decay = np.exp(-q * d)
    p_up, p_down = (eps - 1) / (eps + 1), (eps - below) / (eps + below)
    return ((1 + p_up * decay) * (1 + p_down * decay)
            / (eps * (1 - p_up * p_down * decay**2)))


def g_spread(q):
    """Both charges spread uniformly through the isotropic slab."""
    x = q * d
    t = np.tanh(x / 2)
    return 2 / (eps * x) * (1 + eps * t - 2 * t / x) / (1 + eps * t)


def g_linear(q, length=r0):
    return 1 / (1 + length * q)


def poisson(q, source, par=eps, perp=eps, below=1.0):
    """Finite-volume Poisson solution on slab nodes; source sums to one."""
    n = len(source) - 1
    h = d / n
    bands = np.zeros((3, n + 1))
    bands[0, 1:] = bands[2, :-1] = -perp / h
    bands[1] = 2 * perp / h + par * q**2 * h
    bands[1, [0, -1]] = perp / h + par * q**2 * h / 2
    bands[1, 0] += below * q
    bands[1, -1] += q
    return 2 * q * solve_banded((1, 1), bands, source)


def point_source(n, index):
    source = np.zeros(n + 1)
    source[index] = 1
    return source


def uniform_source(n):
    source = np.full(n + 1, 1.0 / n)
    source[[0, -1]] /= 2
    return source


# Closed forms against the differential equation
n = 800
mid, flat = point_source(n, n // 2), uniform_source(n)
worst = 0.0
for x in (0.1, 0.5, 1.0, 3.0):
    q = x / d
    pairs = [(poisson(q, mid)[n // 2], g_slab(q)),
             (poisson(q, mid, eps, eps_perp)[n // 2], g_slab(q, eps, eps_perp)),
             (poisson(q, mid, below=eps_substrate)[n // 2], g_substrate(q)),
             (flat @ poisson(q, flat), g_spread(q))]
    worst = max([worst] + [abs(a / b - 1) for a, b in pairs])
assert worst < 2e-5  # second-order grid error


# Low-q slopes of 1/g from the differential equation
def slope(source, weight, par=eps, perp=eps):
    def secant(q):
        return (1 / (weight @ poisson(q, source, par, perp)) - 1) / q
    q = 0.004 / d
    return 2 * secant(q / 2) - secant(q)


n = 100
r0_numeric = slope(point_source(n, 50), point_source(n, 50))
assert abs(r0_numeric / r0 - 1) < 2e-4
for i, j in ((20, 20), (100, 100), (20, 70), (0, 100)):
    predicted = d * (eps - 1 / eps_perp) / 2 + abs(i - j) / n * d / eps_perp
    found = slope(point_source(n, i), point_source(n, j), eps, eps_perp)
    assert abs(found / predicted - 1) < 2e-4
assert abs(slope(uniform_source(n), uniform_source(n)) / r_spread - 1) < 2e-4

# Series coefficients from the summed images, symbolically
x, e = sp.symbols("x e", positive=True)
reflect = (e - 1) / (e + 1) * sp.exp(-x)
screening = e * (1 - reflect) / (1 + reflect)
first = sp.diff(screening, x).subs(x, 0)
second = sp.diff(screening, x, 2).subs(x, 0) / 2
assert sp.simplify(first - (e - 1 / e) / 2) == 0
assert sp.simplify(second + (e - 1 / e) / (4 * e)) == 0

# The linear form never underestimates the screening in q space
q_grid = np.logspace(-3, 3, 400)
assert np.all(g_slab(q_grid) > g_linear(q_grid))


# Real-space potentials, eV
def v_keldysh(rho):
    z = rho / r0
    return coulomb * np.pi / (2 * r0) * (struve(0, z) - y0(z))


def v_images(rho):
    p = (eps - 1) / (eps + 1)
    total = 1 / rho
    for k in range(1, 250):
        total = total + 2 * p**k / np.sqrt(rho**2 + (k * d)**2)
    return coulomb / eps * total


for rho in (1.0, 5.0):
    integral = mp.quadosc(lambda q: mp.besselj(0, q * rho) / (1 + r0 * q),
                          [0, mp.inf], zeros=lambda k: mp.pi * (k - 0.25) / rho)
    assert abs(coulomb * float(integral) / v_keldysh(rho) - 1) < 1e-5


# Exciton ground state in a basis of exponentials exp(-beta rho)
nodes, weights = np.polynomial.legendre.leggauss(400)
theta, weights = np.pi / 4 * (nodes + 1), np.pi / 4 * weights


def exciton(g):
    """Binding energy, mean electron-hole distance, mean kinetic energy."""
    beta = 0.3 * 1.7**np.arange(9)
    s = beta[:, None] + beta[None, :]
    norm = np.sqrt(2 * np.pi) / (2 * beta)
    scale = np.outer(norm, norm)
    overlap = 2 * np.pi / s**2 / scale
    kinetic = hbar2_over_m0 / (2 * mass) * np.outer(beta, beta) * overlap
    g_values = g(s[:, :, None] * np.tan(theta))
    attraction = coulomb_2d * (g_values * np.cos(theta) * weights).sum(-1) / s
    energy, vectors = eigh(kinetic - attraction / scale, overlap)
    c = vectors[:, 0]
    return -energy[0], c @ (4 * np.pi / s**3 / scale) @ c, c @ kinetic @ c


def exciton_grid(potential):
    """Binding energy from a radial grid in real space."""
    h = 0.005
    rho = (np.arange(3000) + 0.5) * h
    pref = hbar2_over_m0 / (2 * mass * h**2)
    edge = np.arange(1, 3000) * h
    diagonal = 2 * pref - potential(rho)
    off = -pref * edge / np.sqrt(rho[:-1] * rho[1:])
    return -eigh_tridiagonal(diagonal, off, eigvals_only=True,
                             select="i", select_range=(0, 0))[0]


rydberg = coulomb**2 / (2 * hbar2_over_m0)
hydrogen = exciton(lambda q: np.full_like(q, 1 / 5.0))[0]
assert abs(hydrogen - 4 * mass * rydberg / 25) < 1e-4
bind, radius, kinetic_energy = exciton(g_linear)
bind_slab = exciton(g_slab)[0]
grid_keldysh, grid_images = exciton_grid(v_keldysh), exciton_grid(v_images)
assert abs(bind - grid_keldysh) < 2e-3      # radial grid error
assert abs(bind_slab - grid_images) < 2e-3
assert bind_slab > bind

# Effects left out of the model
bind_sheet = exciton(lambda q: g_linear(q, r_sheet))[0]
bind_aniso = exciton(lambda q: g_slab(q, eps, eps_perp))[0]
bind_spread = exciton(g_spread)[0]
bind_substrate = exciton(g_substrate)[0]
thermal = const.k * temperature / const.e
doping = doping_cm2 * 1e-14
states = carrier_degeneracy * carrier_mass / (2 * np.pi * hbar2_over_m0)
filling = doping / (states * thermal)
q_screen = coulomb_2d * states * (1 - np.exp(-filling))
bind_doped = exciton(lambda q: q / (q / g_slab(q) + q_screen))[0]

print(f"thickness d = {d} nm, eps = {eps}, reduced mass = {mass} m0")
print(f"r0 = d(eps-1/eps)/2 = {r0:.4f} nm")
print(f"r0 from Poisson equation = {r0_numeric:.4f} nm")
print(f"in-plane sheet part d(eps-1)/2 = {r_sheet:.4f} nm")
print(f"perpendicular part d(1-1/eps)/2 = {r0 - r_sheet:.4f} nm")
print(f"length for uniformly spread charges = {r_spread:.4f} nm")
print(f"r0 with eps_perp = {eps_perp}: {d*(eps-1/eps_perp)/2:.4f} nm")
print(f"largest relative error, closed forms vs Poisson = {worst:.1e}")
for name, q in (("0.1/r0", 0.1 / r0), ("1/r0", 1 / r0),
                ("1/radius", 1 / radius), ("1/d", 1 / d)):
    exact = 1 / g_slab(q)
    linear = 1 + r0 * q
    print(f"q = {name} = {q:.4f} 1/nm: E exact {exact:.4f}, linear "
          f"{linear:.4f}, error {100*(linear/exact-1):.2f} %")
print(f"at q = 1/r0: 1/E exact = {g_slab(1/r0):.4f}, 1 - r0 q = {1-r0*(1/r0):.4f}")
for rho in (0.3, 1.0, 3.0, 10.0, 30.0):
    print(f"rho = {rho} nm: bare {coulomb/rho:.4f}, images "
          f"{v_images(rho):.4f}, Keldysh {v_keldysh(rho):.4f} eV")
print(f"binding, linear screening (Keldysh) = {bind:.4f} eV")
print(f"same from radial grid = {grid_keldysh:.4f} eV")
print(f"mean electron-hole distance = {radius:.3f} nm")
print(f"mean kinetic energy = {kinetic_energy:.4f} eV")
print(f"binding, full slab = {bind_slab:.4f} eV")
print(f"same from radial grid with images = {grid_images:.4f} eV")
print(f"binding, linear with sheet part only = {bind_sheet:.4f} eV")
print(f"binding, slab with eps_perp = {eps_perp}: {bind_aniso:.4f} eV")
print(f"binding, uniformly spread carriers = {bind_spread:.4f} eV")
print(f"binding, substrate eps = {eps_substrate}: {bind_substrate:.4f} eV")
print(f"doping = {doping_cm2:.1e} cm^-2, temperature = {temperature} K")
print(f"carrier mass = {carrier_mass} m0, degeneracy = {carrier_degeneracy}")
print(f"doping / (density of states x kT) = {filling:.4f}")
print(f"carrier screening wavenumber = {q_screen:.4f} 1/nm")
print(f"binding, slab with static carriers = {bind_doped:.4f} eV")
print(f"thermal energy = {thermal:.4f} eV, binding/thermal = {bind/thermal:.1f}")
print(f"rough gap = {gap} eV, kinetic/gap = {kinetic_energy/gap:.3f}")
print(f"binding/gap = {bind/gap:.3f}")
print(f"binding/(e x mean distance), not an ionization threshold = {10*bind/radius:.2f} MV/cm")
print("OK")
```

Printed output:

```
thickness d = 0.6 nm, eps = 14.0, reduced mass = 0.25 m0
r0 = d(eps-1/eps)/2 = 4.1786 nm
r0 from Poisson equation = 4.1786 nm
in-plane sheet part d(eps-1)/2 = 3.9000 nm
perpendicular part d(1-1/eps)/2 = 0.2786 nm
length for uniformly spread charges = 4.1929 nm
r0 with eps_perp = 6.0: 4.1500 nm
largest relative error, closed forms vs Poisson = 4.0e-06
q = 0.1/r0 = 0.0239 1/nm: E exact 1.0999, linear 1.1000, error 0.00 %
q = 1/r0 = 0.2393 1/nm: E exact 1.9932, linear 2.0000, error 0.34 %
q = 1/radius = 1.0849 1/nm: E exact 5.2836, linear 5.5334, error 4.73 %
q = 1/d = 1.6667 1/nm: E exact 7.2310, linear 7.9643, error 10.14 %
at q = 1/r0: 1/E exact = 0.5017, 1 - r0 q = 0.0000
rho = 0.3 nm: bare 4.7999, images 0.9967, Keldysh 0.9707 eV
rho = 1.0 nm: bare 1.4400, images 0.6026, Keldysh 0.6022 eV
rho = 3.0 nm: bare 0.4800, images 0.3260, Keldysh 0.3261 eV
rho = 10.0 nm: bare 0.1440, images 0.1303, Keldysh 0.1304 eV
rho = 30.0 nm: bare 0.0480, images 0.0472, Keldysh 0.0472 eV
binding, linear screening (Keldysh) = 0.5519 eV
same from radial grid = 0.5519 eV
mean electron-hole distance = 0.922 nm
mean kinetic energy = 0.1453 eV
binding, full slab = 0.5838 eV
same from radial grid with images = 0.5838 eV
binding, linear with sheet part only = 0.5806 eV
binding, slab with eps_perp = 6.0: 0.6361 eV
binding, uniformly spread carriers = 0.5505 eV
binding, substrate eps = 3.9: 0.3488 eV
doping = 1.0e+11 cm^-2, temperature = 300.0 K
carrier mass = 0.5 m0, degeneracy = 2
doping / (density of states x kT) = 0.0185
carrier screening wavenumber = 0.3468 1/nm
binding, slab with static carriers = 0.3469 eV
thermal energy = 0.0259 eV, binding/thermal = 21.3
rough gap = 2.5 eV, kinetic/gap = 0.058
binding/gap = 0.221
binding/(e x mean distance), not an ionization threshold = 5.99 MV/cm
OK
```
